# Transverse Magnetoconductivity as Hopping of Orbit Centres in the Quantum Limit

## A slope that power counting misses

Take \(10^{14}\) free electrons per cm³ with mass \(0.014\,m_e\), in a field of 10 T at 40 K. With acoustic phonons as the sole scatterers, the transverse conductivity is \(\sigma_{xx}=6.1\times10^{-5}\) S/cm, and it varies locally as \(T^{-0.13}B^{-0.18}\). Counting powers in the transport formula gives \(T^{-1/2}B^0\). The difference comes from a logarithm, whose origin is the density of states at the bottom of a Landau level.

The formula is that of Titeica, Adams and Holstein. A collision normally impedes a current; here it carries the current. I use SI-based laboratory units (meV, nm, T, K), which suit magnetic lengths and semiconductor energies better than atomic units.

## States and assumptions

The electron has charge \(-e\) and isotropic mass \(m\). The magnetic field is along \(z\), with \(\mathbf A=(0,Bx,0)\), and
\[
H=\frac{p_x^2+(p_y+eBx)^2+p_z^2}{2m}.
\]
A plane wave in \(y\) leaves an oscillator in \(x\) with frequency \(\omega_c=eB/m\), centred at
\[
X=-l^2k_y,\qquad l^2=\frac{\hbar}{eB}.
\]
States are labelled by \(n,X,k_z\), and there are \(1/(2\pi l^2)\) centres per unit area. The kinetic energy \(\varepsilon\) does not depend on \(X\).

A weak electric field \(E\) along \(x\) adds the potential energy \(eEx\). To first order the total energy is \(\mathcal E=\varepsilon+eEX\), up to a constant. All centres shift by the same amount, so their differences are unchanged. The drift is along \(y\); between collisions a centre does not move along \(x\).

I work to leading order in the scattering, average over a uniform sample, and keep phonons in equilibrium. Screening of the phonon coupling by the free electrons is left out. The quantum limit means that the lowest level of one spin is occupied. The density \(n_e\) of free electrons is held fixed when \(B\) or \(T\) changes.

## Current from hops

Let \(W_{ab}\) be the rate from state \(a\) to state \(b\), and \(\Delta X=X_b-X_a\). Each hop moves charge \(-e\) through \(\Delta X\), so
\[
j_x=-\frac eV\sum_{ab}\Delta X\,W_{ab}f_a(1-f_b).
\]
Exchanging the labels reverses \(\Delta X\). Averaging the two forms gives
\[
j_x=-\frac{e}{2V}\sum_{ab}\Delta X\,[R_{ab}-R_{ba}],\qquad R_{ab}=W_{ab}f_a(1-f_b).
\]
The occupation remains the Fermi function \(f(\varepsilon)\) to first order in \(E\): hops by \(+\Delta X\) and \(-\Delta X\) are equally likely at zero field and receive opposite energy shifts, so their linear effects on the population cancel.

Equilibrium scatterers obey detailed balance in the total energy,
\[
\frac{W_{ba}}{W_{ab}}=e^{(\mathcal E_b-\mathcal E_a)/kT},
\]
whereas the Fermi functions contain the kinetic energy:
\[
\frac{f_b(1-f_a)}{f_a(1-f_b)}=e^{-(\varepsilon_b-\varepsilon_a)/kT}.
\]
Multiplying, \(R_{ba}/R_{ab}=e^{eE\Delta X/kT}\). Hence \(R_{ab}-R_{ba}\simeq-R_{ab}\,eE\Delta X/kT\). The two minus signs cancel in \(j_x\), leaving
\[
\boxed{\sigma_{xx}=\frac{e^2}{2VkT}\sum_{ab}f_a(1-f_b)W_{ab}(X_b-X_a)^2.}
\]
The rates are now taken at \(E=0\). Every term is positive. For elastic scattering \(f(1-f)/kT=-f'(\varepsilon)\).

The linearization was tested on a degenerate one-dimensional band with chemical potential \(60kT\), phonon energy \(2kT\) and \(eE\Delta X=0.01kT\). The directly counted current divided by the linear formula was 1.000002.

## How far a centre hops

Consider a point scatterer at \(x\). It connects oscillator orbitals \(n\) and \(n'\) with a rate proportional to
\[
|\phi_n(x-X)|^2\,|\phi_{n'}(x-X')|^2.
\]
Put \(u=x-X\) and \(v=x-X'\). Then \(X'-X=u-v\). After averaging over scatterer positions and summing over final centres, \(u\) and \(v\) are independent, with zero means and variances \((n+\tfrac12)l^2\) and \((n'+\tfrac12)l^2\). Thus
\[
\langle\Delta X^2\rangle=(n+n'+1)l^2.
\]
In the lowest level the root-mean-square hop is \(l\), or 8.1 nm at 10 T.

The same result follows in Fourier space. A potential component \(\mathbf q\) changes \(X\) by a distance \(l^2|q_y|\), and its squared overlap in the lowest level is \(e^{-q_\perp^2l^2/2}\). Therefore
\[
\int\!\frac{d^2q_\perp}{(2\pi)^2}\,l^4q_y^2e^{-q_\perp^2l^2/2}
=\frac{l^4}{4\pi}\int_0^\infty q^3e^{-q^2l^2/2}dq
=\frac1{2\pi},
\]
because the last integral is \(2/l^4\). Without the factor \(l^4q_y^2\) the result is \(1/(2\pi l^2)\); the ratio is again \(l^2\).

A direct test used 4000 random arrangements of 30 point scatterers in a strip \(25l\) long and \(14l\) wide. The hop-weighted squared matrix element was 0.990 of the formula, a deviation of the order \(1/\sqrt{4000}\) expected from sampling.

## Scattering strengths and the elastic formula

Let the mean squared Fourier component of the scattering potential be \(C/V\). Randomly placed defects of density \(N_d\), with potential \(U\delta(\mathbf r)\), have
\[
C_d=N_dU^2.
\]
For deformation coupling \(D\), mass density \(\rho_m\) and sound speed \(s\), phonon absorption and emission have squared matrix elements \(D^2\hbar q/(2\rho_msV)\) times \(N_q\) and \(N_q+1\). When \(kT\gg\hbar sq\), both occupation factors approach \(kT/(\hbar sq)\). Their sum gives
\[
C_a=\frac{D^2kT}{\rho_ms^2}.
\]
The wave number cancels, so classical acoustic phonons act as point scatterers whose strength is proportional to \(T\).

Measure \(\varepsilon\) from the bottom of the lowest level. The density of longitudinal states per unit length, both directions included, is
\[
g(\varepsilon)=\frac1{\pi\hbar}\sqrt{\frac m{2\varepsilon}}.
\]
Now multiply the factors in the boxed formula: one half, the centre density, the golden-rule factor \(2\pi C/\hbar\), and the hop integral \(1/(2\pi)\):
\[
\sigma_{xx}=\frac{e^2}{2}\frac1{2\pi l^2}\frac{2\pi C}{\hbar}\frac1{2\pi}\int(-f')g^2d\varepsilon .
\]
Since \(g^2=m/(2\pi^2\hbar^2\varepsilon)\),
\[
\sigma_{xx}=P\int_0^\infty\frac{-f'(\varepsilon)}{\varepsilon}\,d\varepsilon,\qquad
P=\frac{e^2Cm}{8\pi^3\hbar^3l^2}.
\]

## The classical limit

With many smeared levels occupied, insert \((n+n'+1)l^2\) and sum both level indices. Let \(\mathcal D(\varepsilon)\) be the three-dimensional density of states per spin, here with \(\varepsilon\) the full kinetic energy. Two of three directions are transverse, so the averaged sums are
\[
\sum_n\frac{g_n}{2\pi l^2}=\mathcal D,\qquad
\sum_n\frac{(n+\frac12)g_n}{2\pi l^2}=\frac{2\varepsilon}{3\hbar\omega_c}\mathcal D.
\]
The two terms \(n+\frac12\) and \(n'+\frac12\) contribute equally. For degenerate electrons at energy \(\varepsilon\),
\[
\sigma_{xx}=e^2l^2\,\frac{2\pi C\mathcal D}{\hbar}\,\frac{2\varepsilon\mathcal D}{3\hbar\omega_c}
=\frac{n_ee^2}{m\omega_c^2\tau}.
\]
Here \(1/\tau=2\pi C\mathcal D/\hbar\), \(n_e=2\varepsilon\mathcal D/3\), and \(l^2/(\hbar\omega_c)=1/(m\omega_c^2)\). This is the high-field Drude result. Summing levels near \(200\hbar\omega_c\), with each density averaged over one spacing, gave 1.00003 times it.

## Degenerate electrons

In one spin-polarized level, \(n_e=(1/2\pi l^2)(k_F/\pi)\). Thus
\[
k_F=2\pi^2l^2n_e,\qquad
\varepsilon_F=\frac{\hbar^2k_F^2}{2m}\propto\frac{n_e^2}{B^2}.
\]
For \(kT\ll\varepsilon_F\), the elastic formula becomes \(\sigma_{xx}=P/\varepsilon_F\). The centre density supplies one power of \(B\); the slower motion along the field supplies two through \(g^2\). Hence \(\sigma_{xx}\propto CB^3\).

Phonon energy changes this when \(kT\) is not large compared with \(\hbar s/l\). Put \(x=\hbar sq/kT\) and \(N=1/(e^x-1)\). At zero electric field absorption and emission contribute equally, so together they have strength \(C_axN\). The Fermi factors give
\[
\frac1{kT}\int f(\varepsilon)[1-f(\varepsilon+\hbar sq)]d\varepsilon=\frac{x}{1-e^{-x}}=x(N+1).
\]
The elastic result is therefore multiplied by the average of
\[
F(x)=x^2N(N+1)=\left[\frac{x/2}{\sinh(x/2)}\right]^2.
\]
With \(u=q_\perp^2l^2/2\), the hop-weighted average has the normalized weight \(ue^{-u}du\). It is divided equally between forward scattering, \(q_z\simeq0\), and backscattering, \(q_z\simeq2k_F\). This needs the Fermi velocity to be much greater than \(s\).

At low temperature, when also \(kT\ll2\hbar sk_F\), backscattering freezes out. Define \(\kappa=lkT/(\hbar s)\). For forward scattering \(u=\kappa^2x^2/2\), hence \(u\,du=\kappa^4x^3dx/2\), and \(e^{-u}\to1\):
\[
\frac{\sigma_{xx}}{P/\varepsilon_F}
=\frac{\kappa^4}{4}\int_0^\infty\frac{x^5e^x}{(e^x-1)^2}dx
=\frac{5!\,\zeta(5)}4\kappa^4 .
\]
Integration by parts turns the integral into \(5\int x^4/(e^x-1)\,dx=5!\,\zeta(5)\approx124.4\). Since \(P/\varepsilon_F\propto TB^3\) and \(\kappa^4\propto T^4B^{-2}\), the result is \(\sigma_{xx}\propto BT^5\). If instead \(\hbar sk_F\ll kT\ll\hbar s/l\), backscattering equals forward scattering and doubles the coefficient without changing the powers.

## Nondegenerate electrons with phonons

For \(f=\mathcal A e^{-\varepsilon/kT}\), with \(\mathcal A\ll1\), the density condition gives
\[
\mathcal A=2\pi l^2n_e\lambda,\qquad \lambda=\sqrt{\frac{2\pi\hbar^2}{mkT}} .
\]
The elastic integral now diverges as \(\int d\varepsilon/\varepsilon\) at the band edge. A phonon energy \(w=\hbar sq\) separates the two singular densities of states. Substitute \(\varepsilon=w\sinh^2\theta\), for which \(d\varepsilon/\sqrt{\varepsilon(\varepsilon+w)}=2d\theta\):
\[
\int_0^\infty\frac{e^{-\varepsilon/kT}d\varepsilon}{\sqrt{\varepsilon(\varepsilon+w)}}
=e^{x/2}\int_0^\infty2e^{-(x/2)\cosh2\theta}d\theta
=e^{x/2}K_0(x/2).
\]
Multiplying by \(xN\) gives \((x/2)K_0(x/2)/\sinh(x/2)\). Therefore
\[
\sigma_{xx}=\frac{P\mathcal A}{kT}L,\qquad
L_a=\int_0^\infty ue^{-u}\frac{zK_0(z)}{\sinh z}du,\quad z=\frac{\sqrt{2u}}{2\kappa}.
\]
Longitudinal phonon momentum has been dropped from \(z\), which is suitable when thermal \(k_zl\) is small.

For \(\kappa\gg1\), use \(K_0(z)\simeq\ln(2/z)-\gamma\), with \(\gamma\) Euler's constant. Integration by parts gives \(\int ue^{-u}\ln u\,du=1-\gamma\). Thus
\[
L_a\simeq\ln(2\sqrt2\,\kappa)-\frac{1+\gamma}{2}.
\]
In \(P\mathcal A/kT\) the factors \(l^{-2}\) and \(l^2\) cancel, leaving \(n_eC_aT^{-3/2}\propto n_eT^{-1/2}\). The local slopes are
\[
\frac{\partial\ln\sigma_{xx}}{\partial\ln T}=-\frac12+\frac1{L_a},\qquad
\frac{\partial\ln\sigma_{xx}}{\partial\ln B}=-\frac1{2L_a},
\]
because \(\kappa\propto TB^{-1/2}\).

For \(\kappa\ll1\), set \(x=2z\) in \(u\,du=\kappa^4x^3dx/2\). Then
\[
L_a=8\kappa^4\int_0^\infty\frac{z^4K_0(z)}{\sinh z}dz\simeq10.26\,\kappa^4,
\]
and \(\sigma_{xx}\propto T^{7/2}B^{-2}\). This also requires \(kT\gg2ms^2\), so that transverse phonon momentum dominates. The free density must still be fixed, a serious restriction discussed below.

## Nondegenerate electrons with defects

Static defects provide no energy transfer to cut off the divergence. For many weak defects, collision broadening does. In the self-consistent Born approximation the self-energy is
\[
\Sigma=\frac{C_d}{2\pi l^2}G(E-\Sigma),\qquad
G(\zeta)=-\frac i\hbar\sqrt{\frac m2}\frac1{\sqrt{\zeta}} .
\]
Its energy scale is
\[
\Gamma=\left(\frac{C_d\sqrt{m/2}}{2\pi\hbar l^2}\right)^{2/3}.
\]
Write \(E-\Sigma=\Gamma(a+ib)^2\) and \(y=E/\Gamma\). The equation becomes \(y=(a+ib)^2-i/(a+ib)\). Its imaginary part gives \(a^2+b^2=1/(2b)\), and its real part then gives
\[
y=\frac1{2b}-4b^2 .
\]
In the conductivity, \(1/\varepsilon\) is replaced by \(h/\Gamma\), where
\[
h=\left[\mathrm{Re}\frac1{a+ib}\right]^2=2b-4b^4.
\]
The band edge has \(a=0\), hence \(b^3=1/2\); high energy \(y=\Lambda\) has \(b\simeq1/(2\Lambda)\). Integrating from edge to \(\Lambda\),
\[
\int^\Lambda h\,dy=\left[\ln b+\frac{14b^3}{3}-\frac{16b^6}{3}\right]_{1/(2\Lambda)}^{2^{-1/3}}
=\ln\Lambda+1+\frac23\ln2.
\]
For \(1\ll\Lambda\ll kT/\Gamma\), the thermal tail above \(\Lambda\) adds \(\ln(kT/\Lambda\Gamma)-\gamma\). The matching energy cancels:
\[
L_d=\ln\frac{kT}{\Gamma}-\gamma+1+\frac23\ln2 .
\]
The coefficient of the logarithm follows from the \(1/\varepsilon\) range. The added constant belongs to this approximation, which omits crossed scattering processes. Since \(\Gamma\propto B^{2/3}\), the local \(B\) slope is \(-2/(3L_d)\), and the \(T\) slope is \(-3/2+1/L_d\).

This form needs the Born approximation to hold for each defect. Repeated scattering on a single defect replaces \(U^2\) by \(U^2/(1+E_U/\varepsilon)\), with \(E_U=U^2m/[2\hbar^2(2\pi l^2)^2]\propto B^2\). The result above requires \(E_U\ll\Gamma\), with corrections of order \(\sqrt{E_U/\Gamma}\). For few strong defects, \(E_U\gg\Gamma\), the logarithm becomes \(\ln(kT/E_U)-\gamma\) and the \(B\) slope \(-2/L_d\). In the example below \(E_U/\Gamma\approx0.03\); for repulsive defects this lowers \(L_d\) from 6.2 to about 5.9 and steepens the \(B\) slope from \(-0.11\) to about \(-0.14\).

## The exponents

When \(\sigma_{xx}\ll|\sigma_{xy}|=n_ee/B\), inversion of the conductivity tensor gives
\[
\rho_{xx}=\frac{\sigma_{xx}}{\sigma_{xx}^2+\sigma_{xy}^2}\simeq\frac{B^2}{n_e^2e^2}\sigma_{xx}.
\]

| Electrons, scattering | \(\sigma_{xx}\) | \(\rho_{xx}\) |
|---|---|---|
| Degenerate, defects | \(B^3T^0\) | \(B^5T^0\) |
| Degenerate, acoustic, hot | \(B^3T\) | \(B^5T\) |
| Degenerate, acoustic, cold | \(BT^5\) | \(B^3T^5\) |
| Nondegenerate, defects | \(T^{-3/2}L_d\) | \(B^2T^{-3/2}L_d\) |
| Nondegenerate, acoustic, hot | \(T^{-1/2}L_a\) | \(B^2T^{-1/2}L_a\) |
| Nondegenerate, acoustic, cold | \(B^{-2}T^{7/2}\) | \(B^0T^{7/2}\) |

“Hot” and “cold” compare \(kT\) with \(\hbar s/l\), not with \(\varepsilon_F\). In the cold degenerate row \(kT\) must also lie well away from \(\hbar sk_F\), where the onset of backscattering changes the local slopes. Full sums with exact phonon energy conservation confirmed the acoustic rows; in three of the four the sound speed was lowered artificially to reach the limit. For example, the cold degenerate case at 10 T, 0.05 K and \(5\times10^{16}\) cm⁻³ gave slopes 1.004 in \(B\) and 4.992 in \(T\). All six pairs stand in the numerical output.

The cold degenerate row is a law for unscreened deformation coupling, not a prediction for a real sample. In the example just given, typical phonons have \(q\simeq5kT/(\hbar s)\simeq0.009\) nm⁻¹, whereas the static screening wave number of the electrons, from \(q_s^2=e^2n_e/(2\epsilon\varepsilon_F)\) with permittivity \(\epsilon\), is about 0.05 nm⁻¹. Screening would then greatly reduce the conductivity and steepen its temperature dependence. In a piezoelectric crystal, piezoelectric coupling also gains on deformation coupling as \(1/q^2\) and can dominate at such low temperatures.

## Two samples at 10 T

The example takes \(D=10\) eV, \(s=3700\) m/s and \(\rho_m=5800\) kg/m³. Defects have density \(10^{17}\) cm⁻³ and \(U=1\) eV nm³. The phonon scale \(\hbar s/l\) is 0.300 meV.

**Dilute sample.** At 40 K, \(kT=3.447\) meV and \(\mathcal A=4.12\times10^{-3}\), so the electrons are nondegenerate. Here \(\kappa=3.447/0.3002=11.48\), and
\[
L_a\simeq\ln(2.828\times11.48)-0.789=2.69 .
\]
The predicted slopes are \(-0.5+1/2.69=-0.13\) in \(T\) and \(-1/(2\times2.69)=-0.19\) in \(B\). The full sum gives \(-0.130\) and \(-0.181\), which accounts for the opening numbers.

With \(C_a=6.955\times10^{-4}\) eV² nm³, \(\hbar^2/m=5.44\) eV nm² and \(e^2/\hbar=2.434\times10^{-4}\) S,
\[
P=\frac{(2.434\times10^{-4})(6.955\times10^{-4})}{8\pi^3(5.44)(8.113)^2}
=1.91\times10^{-12}\ \mathrm{S\,eV/nm}.
\]
Multiplication by \(\mathcal AL_a/kT=3.22\) eV⁻¹ gives \(6.1\times10^{-12}\) S/nm, or \(6.1\times10^{-5}\) S/cm. Since \(|\sigma_{xy}|=1.60\times10^{-2}\) S/cm, the acoustic \(\rho_{xx}\) is 0.24 Ω cm. Defects alone have \(\Gamma=0.0175\) meV, \(L_d=6.17\) and \(\rho_{xx}=0.078\) Ω cm.

**Doped sample.** At \(5\times10^{16}\) cm⁻³ and 10 K, \(k_F=0.0650\) nm⁻¹ and \(\varepsilon_F=11.5\) meV, while \(kT=0.86\) meV. The Fermi energy lies below the 28.9 meV spin splitting, so one spin is occupied. Acoustic phonons give \(4.0\times10^{-4}\) S/cm and defects \(2.4\times10^{-4}\) S/cm. The corresponding resistivities are \(6.3\times10^{-6}\) and \(3.8\times10^{-6}\) Ω cm.

## Beside a real semiconductor

The mass, spin splitting and permittivity (17) are roughly those of n-type indium antimonide; \(D\) is less certain, and \(\sigma_{xx}\propto D^2\) for phonons. The neutral-defect strength is a model choice. The assumption that fails most seriously is the absence of charged donors. With one ionised donor per electron, their estimated hop-weighted strength is 0.6 times the acoustic strength in the dilute sample and about 300 times it in the doped one. The second figure is a rough Born estimate, since the donor broadening \(\hbar/\tau\approx5\) meV is not small beside \(\varepsilon_F\). In the dilute sample the screened donor potential fluctuates by about 0.9 meV, three times \(\hbar s/l\). It smears the band edge that sets \(L_a\), so the slopes \(-0.13\) and \(-0.18\) belong to the donor-free model. The calculated resistivities are thus partial contributions, and in the doped sample the tabulated \(B^5\) laws would be hidden by donor scattering.

Other corrections are smaller in the dilute sample. Polar optical phonons add a few per cent at most to the acoustic conductivity, by an estimate that drops their longitudinal momentum and so overstates their effect; piezoelectric coupling, estimated without its angular factors, has of the order of a tenth of the deformation strength. A two-band estimate raises the mass by 21%. Since \(P\mathcal A\propto m^{1/2}\), this raises the acoustic conductivity by about 10%. The same estimate lowers the spin splitting at 10 T from 28.9 to about 22 meV, still above the Fermi energy of the doped sample, where \(P/\varepsilon_F\propto m^2\) rises by a factor of about 1.5. If phonons also broaden the band edge as elastic scatterers would, \(L_d\) falls from 6.2 to 4.8; with the phonon energy kept in the self-energy it falls only to about 5.2. Separately calculated mechanisms need not add.

A variational estimate, which bounds the binding energy of an isolated donor from below, gives 4.1 meV, and hence at least about 1.3 donors in this ground state per hundred ionised ones at 40 K. Shallower bound states, not counted here, add further neutral donors. In the cold phonon regime, \(kT\ll0.30\) meV, such donors would capture most electrons of the dilute sample. The cold nondegenerate row therefore describes fixed free carriers, not this sample cooled in equilibrium.

## Computed values

```
sigma_xx slopes (B, T): numerical | predicted with log correction
degenerate defects: 3.002, 0.001 | 3.000, 0.000
degenerate acoustic hot: 3.002, 1.002 | 3.000, 1.000
degenerate acoustic cold: 1.004, 4.992 | 1.000, 5.000
nondegenerate defects: -0.103, -1.337 | -0.108, -1.338
nondegenerate acoustic hot: -0.075, -0.339 | -0.079, -0.341
nondegenerate acoustic cold: -1.992, 3.489 | -2.000, 3.500
mean-square hop, levels 0-0 and 2-1: 1.0000, 4.0000 l^2
random scatterers / formula: 0.990
finite-field current / linear response: 1.000002
many-level hopping / classical: 1.00003
cold constants 5! zeta(5), 8*Bessel integral: 124.431, 10.260
inputs: mass 0.014 m_e, B 10 T, D 10 eV, s 3700 m/s
inputs: mass density 5800 kg/m3, permittivities 17, 16
inputs: |g| 50, gap 0.23 eV, optical phonon 24 meV
inputs: piezoelectric constant 0.07 C/m2
inputs: defects 1.0e+17 cm^-3, U 1.0 eV nm3
magnetic length: 8.113 nm
cyclotron energy, spin splitting: 82.69, 28.94 meV
phonon scale hbar s/l: 0.3002 meV
DILUTE: density 1.0e+14 cm^-3, T 40 K, kT 3.447 meV
fugacity: 4.119e-03
strength C acoustic, defects: 6.955e-04, 1.000e-04 eV2 nm3
defect broadening Gamma: 0.01751 meV
L acoustic (integral, limit), L defects: 2.695, 2.692, 6.167
sigma_xx acoustic full sum, formula: 6.116e-05, 6.137e-05 S/cm
sigma_xx defects full sum, formula: 2.013e-05, 2.019e-05 S/cm
|sigma_xy|: 1.602e-02 S/cm
rho_xx acoustic, defects: 0.2382, 0.0784 ohm cm
actual acoustic sigma_xx slopes (B, T): -0.181, -0.130
DOPED: density 5.0e+16 cm^-3, T 10 K, kT 0.862 meV
Fermi energy: 11.485 meV
sigma_xx acoustic, defects: 4.027e-04, 2.422e-04 S/cm
|sigma_xy|: 8.011e+00 S/cm
rho_xx acoustic, defects: 6.275e-06, 3.774e-06 ohm cm
NEGLECTED EFFECTS (estimates)
ionised-donor / acoustic strength, dilute: 0.59
ionised-donor / acoustic strength, doped: 302.6
polar optical / acoustic sigma_xx, dilute: 0.017
piezoelectric / deformation strength, order: 0.071
donor binding (variational): 4.06 meV; neutral/ionised donors: 0.0134
upper-spin occupation factor, dilute: 2.26e-04
nonparabolic mass factor (two-band): 1.211
single-defect Born limit energy: 0.000537 meV
L defects if phonon strength also broadens: 4.785
```
